# Berry-phase piezoelectric response of a strained Rice–Mele chain: test program

```python
"""
Piezoelectric response of a half-filled Rice-Mele chain.
Result under test, for strain changing only the dimerization d:
  dP/dstrain = (e*g*D*t/pi) * integral_0^2pi sin(k/2)^2 / E(k)^3 dk,
  E^2 = D^2 + 4 t^2 cos(k/2)^2 + 4 d^2 sin(k/2)^2.
It vanishes at D=0 if the gap is open, the cores are equal and strain
does not create D.
Symbols: t mean hopping, d dimerization (bonds t+d and t-d), D on-site
energy (+D on A, -D on B), g = dd/dstrain, u reduced shift of B from 1/2,
core_B positive core charge of B (A has 2-core_B). P is in units of e.
A parameter set is (t, d, D, u); slopes are its strain derivatives.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.optimize import brentq, minimize_scalar
from scipy.special import ellipk, ellipe


def curvature_integrals(t, d, D):
    """Integrals of sin^2/E^3 and cos^2/E^3 by elliptic functions."""
    M = np.sqrt(D*D + 4*t*t)
    m = 4*(t*t - d*d)/M**2
    m1 = (D*D + 4*d*d)/M**2
    sine = 4*(ellipe(m) - m1*ellipk(m))/(M**3*m*m1)
    total = 4*ellipe(m)/(M**3*m1)
    return sine, total - sine


def site_imbalance(t, d, D):
    """Brillouin-zone mean of D/E."""
    M = np.sqrt(D*D + 4*t*t)
    return 2*D*ellipk(4*(t*t - d*d)/M**2)/(np.pi*M)


def formula_response(base, slopes, core_B=1):
    t, d, D, u = base
    tp, dp, Dp, up = slopes
    js, jc = curvature_integrals(t, d, D)
    berry = (D*t*js*dp + D*d*jc*tp - t*d*(js + jc)*Dp)/np.pi
    imbalance_slope = 2/np.pi*(-D*d*js*dp - D*t*jc*tp
                               + (t*t*jc + d*d*js)*Dp)
    charge_B = core_B - 1 - site_imbalance(t, d, D)
    return berry + charge_B*up - imbalance_slope*u


def berry_polarization(params, core_B=1, n=4000):
    """Discrete Berry phase from numerically diagonalized Bloch matrices."""
    t, d, D, u = params
    k = 2*np.pi*np.arange(n)/n
    H = np.zeros((n, 2, 2), complex)
    H[:, 0, 0], H[:, 1, 1] = D, -D
    H[:, 0, 1] = -((t + d) + (t - d)*np.exp(-1j*k))
    H[:, 1, 0] = H[:, 0, 1].conj()
    v = np.linalg.eigh(H)[1][:, :, 0]
    links = np.sum(v.conj()*np.roll(v, -1, axis=0), axis=1)
    phase = -np.angle(np.prod(links))
    n_B = np.mean(abs(v[:, 1])**2)
    s_B = 0.5 + u
    return core_B*s_B - 2*(phase/(2*np.pi) + n_B*s_B), phase


def berry_response(base, slopes, core_B=1, h=1e-4):
    b, s = np.array(base), np.array(slopes)
    change = (berry_polarization(b + h*s, core_B)[0]
              - berry_polarization(b - h*s, core_B)[0])
    return ((change + 1) % 2 - 1)/(2*h)


def chain_dipole(params, cells, length=1.0, core_B=1, noise=0.0):
    """Dipole of an open neutral chain, from its occupied orbitals."""
    t, d, D, u = params
    hop = np.where(np.arange(2*cells - 1) % 2 == 0, t + d, t - d) + noise
    H = np.diag(np.tile([D, -D], cells)).astype(float)
    H -= np.diag(hop, 1) + np.diag(hop, -1)
    v = np.linalg.eigh(H)[1][:, :cells]
    x = length*(np.repeat(np.arange(cells), 2)
                + np.tile([0, 0.5 + u], cells))
    cores = np.tile([2 - core_B, core_B], cells)
    return np.dot(x, cores - 2*np.sum(v*v, axis=1))


def chain_response(base, slopes, core_B=1, h=1e-4):
    """Bulk dipole per length from two chains, with actual strained lengths."""
    b, s = np.array(base), np.array(slopes)
    values = []
    for strain in (h, -h):
        a = 1 + strain
        p = b + strain*s
        values.append((chain_dipole(p, 90, a, core_B)
                       - chain_dipole(p, 60, a, core_B))/(30*a))
    return (values[0] - values[1])/(2*h)


def interband_phase_slopes(t, d, D, n=4000):
    """Phase derivatives in t, d, D from interband matrix elements."""
    k = 2*np.pi*np.arange(n)/n
    c, s = np.cos(k/2), np.sin(k/2)

    def matrix(diag, off):
        A = np.zeros((n, 2, 2), complex)
        A[:, 0, 0], A[:, 1, 1] = diag, -diag
        A[:, 0, 1], A[:, 1, 0] = off, np.conj(off)
        return A
    energy, v = np.linalg.eigh(matrix(D, -2*t*c - 2j*d*s))
    low, high = v[:, :, 0], v[:, :, 1]

    def element(left, A, right):
        return np.einsum('ki,kij,kj->k', left.conj(), A, right)
    velocity = element(low, matrix(0, t*s - 1j*d*c), high)
    gap2 = (energy[:, 1] - energy[:, 0])**2
    changes = (matrix(0, -2*c), matrix(0, -2j*s), matrix(1, 0*k))
    return np.array([4*np.pi*np.mean(
        np.imag(velocity*element(high, A, low))/gap2) for A in changes])


def tunnelling_probability(t, d, D, force, n=30000):
    """Evolve the lower state through one Brillouin zone in a field."""
    def hamiltonian(k):
        off = -2*t*np.cos(k/2) - 2j*d*np.sin(k/2)
        return np.array([[D, off], [np.conj(off), -D]])
    dt = 2*np.pi/(force*n)
    psi = np.linalg.eigh(hamiltonian(0.0))[1][:, 0].astype(complex)
    for k in (np.arange(n) + 0.5)*2*np.pi/n:
        H = hamiltonian(k)
        E = np.sqrt(D*D + abs(H[0, 1])**2)
        psi = np.cos(E*dt)*psi - 1j*np.sin(E*dt)/E*(H @ psi)
    upper = np.linalg.eigh(hamiltonian(2*np.pi))[1][:, 1]
    return abs(np.vdot(upper, psi))**2


# Phase derivatives against interband perturbation theory.
for t, d, D in ((1.0, 0.3, 0.4), (1.0, -0.25, 0.4), (1.3, 0.2, -0.6)):
    js, jc = curvature_integrals(t, d, D)
    predicted = np.array([-D*d*jc, -D*t*js, t*d*(js + jc)])
    assert np.allclose(interband_phase_slopes(t, d, D), predicted, atol=1e-8)

# Full response against open-chain dipoles and discrete Berry phases.
# The Berry-phase tolerance covers its second-order k-mesh error.
cases = [((1, .3, .4, 0), (0, 1, 0, 0), 1),
         ((1, .3, -.4, 0), (0, 1, 0, 0), 1),
         ((1, -.25, .4, 0), (0, 1, 0, 0), 1),
         ((1, .3, .4, -.03), (-2, 1, .5, -.1), 1),
         ((1, .3, .0, -.03), (-2, 1, 0, -.1), 2),
         ((1, .3, .0, -.03), (-2, 1, .5, -.1), 1)]
chain_errors, berry_errors = [], []
for base, slopes, core in cases:
    ref = formula_response(base, slopes, core)
    chain_errors.append(abs(chain_response(base, slopes, core) - ref))
    berry_errors.append(abs(berry_response(base, slopes, core) - ref))
assert max(chain_errors) < 2e-5
assert max(berry_errors) < 2e-4
assert abs(chain_response(*cases[-1])) > 0.05

# Zero on-site energy: quantized phase and no response on either side.
for d in (0.3, -0.3):
    base, slopes = (1, d, 0, -.03), (-2, 1, 0, -.1)
    phase = berry_polarization(base)[1]
    assert abs(np.sin(phase)) < 1e-9
    assert np.sign(np.cos(phase)) == np.sign(d)
    assert abs(berry_response(base, slopes)) < 1e-7
zero_chain = chain_response((1, .3, 0, -.03), (-2, 1, 0, -.1))
assert abs(zero_chain) < 1e-7

# Near-gap law, optimum and integrated weight.
near = formula_response((1, .01, .02, 0), (0, 1, 0, 0))
assert abs(near/(2*.02/(np.pi*(.02**2 + 4*.01**2))) - 1) < 0.005
peak = minimize_scalar(lambda D: -formula_response((1, .01, D, 0),
                       (0, 1, 0, 0)), bounds=(.002, .2), method='bounded',
                       options={'xatol': 1e-7})
assert abs(peak.x/.02 - 1) < 0.02


def weight(t, D, limit):
    return quad(lambda d: formula_response((t, d, D, 0), (0, 1, 0, 0)),
                -limit, limit, points=[0], limit=300)[0]


assert abs(weight(1, .05, 1) - (1 - .05/np.sqrt(.05**2 + 4))) < 1e-6

# Tunnelling exponent against direct time evolution for a small gap.
tt, td, tD = 1.0, 0.03, 0.05
tG2, tv = tD**2 + 4*td**2, np.sqrt(tt**2 - td**2)
force = np.pi*tG2/(1.5*tv)
lz_numeric = tunnelling_probability(tt, td, tD, force)
lz_formula = np.exp(-np.pi*tG2/(tv*force))
assert abs(lz_numeric/lz_formula - 1) < 0.05

# Worked example: rough values for a substituted conjugated carbon chain.
t, d, D, g = 2.5, 0.35, 0.5, 1.0
a_nm, area_nm2, alpha = 0.245, 0.16, 41.0
U, eps_r, temperature, strain = 4.0, 3.0, 300.0, 0.01
base, slopes = (t, d, D, 0), (0, g, 0, 0)
js, jc = curvature_integrals(t, d, D)
main = formula_response(base, slopes)
main_berry = berry_response(base, slopes)
main_chain = chain_response(base, slopes)
assert abs(main - main_chain) < 2e-5 and abs(main - main_berry) < 2e-4
half_gap = np.sqrt(D*D + 4*d*d)
near_example = 2*D*g/(np.pi*half_gap**2)
to_uC = const.e*1e6/(area_nm2*1e-14)
best = minimize_scalar(lambda x: -formula_response((t, d, x, 0), slopes),
                       bounds=(.01, 5), method='bounded')

# Bond geometry: linear hopping law with slope alpha along the axis.
u = -d/(alpha*a_nm)
up = -(g - d)/(alpha*a_nm)
tp = -alpha*a_nm/2
hop_part = formula_response(base, (tp, 0, 0, 0))
shift_part = formula_response((t, d, D, u), (0, g, 0, up)) - main
geometry = formula_response((t, d, D, u), (tp, g, 0, up))
assert abs(geometry - chain_response((t, d, D, u), (tp, g, 0, up))) < 1e-4
unequal = chain_response((t, d, 0, u), (tp, g, 0, up), core_B=2)
assert abs(unequal - up) < 1e-5

# Hartree repulsion at fixed bare on-site energy and fixed mean hopping.
# The strain slope tp of the mean hopping would reverse the correction's sign.
bare = D + U/2*site_imbalance(t, d, D)


def screened(x):
    return brentq(lambda y: y + U/2*site_imbalance(t, x, y) - bare,
                  0, bare, xtol=1e-13)


Dp = (screened(d + 1e-4*g) - screened(d - 1e-4*g))/2e-4
hartree_part = formula_response(base, (0, g, Dp, 0)) - main

# Frozen independent zero-point displacements, acting on hopping only.
phonon_eV, mass_u = 0.18, 13.0
rms_nm = 1e9*const.hbar/np.sqrt(2*mass_u*const.atomic_mass
                              * phonon_eV*const.e)
rng = np.random.default_rng(4)
cells, h = 80, 1e-3


def finite_response(noise):
    plus = chain_dipole((t, d + h*g, D, 0), cells, noise=noise)
    minus = chain_dipole((t, d - h*g, D, 0), cells, noise=noise)
    return (plus - minus)/(2*h*cells)


clean = finite_response(0.0)
samples = np.array([finite_response(-alpha*np.diff(
    rng.normal(0, rms_nm, 2*cells))) for _ in range(120)])/clean
finite_slope = (berry_polarization((t, d + g*strain, D, 0))[0]
                - berry_polarization(base)[0])/strain
thermal = np.exp(-half_gap*const.e/(const.k*temperature))
field = main*strain*const.e/(area_nm2*1e-18*const.epsilon_0*eps_r)
hbar_v = np.sqrt(t*t - d*d)*a_nm
lz_exponent = np.pi*half_gap**2/(hbar_v*field*1e-9)

print(f"Mean hopping t = {t:.2f} eV")
print(f"Dimerization d = {d:.2f} eV")
print(f"On-site energy D = {D:.2f} eV")
print(f"Dimerization slope g = {g:.2f} eV per unit strain")
print(f"Cell length = {a_nm:.3f} nm; area per chain = {area_nm2:.2f} nm^2")
print(f"Full band gap = {2*half_gap:.4f} eV")
print(f"Sine integral J_s = {js:.5f} eV^-3")
print(f"Cosine integral J_c = {jc:.5f} eV^-3")
print(f"Response, closed formula = {main:.5f} e per unit strain")
print(f"Response, Berry phase = {main_berry:.5f} e per unit strain")
print(f"Response, open chain = {main_chain:.5f} e per unit strain")
print(f"Response, near-gap law = {near_example:.5f} e per unit strain")
print(f"Response, parallel chains = {main*to_uC:.2f} uC/cm^2 per unit strain")
print(f"Linear P change at {100*strain:.1f}% strain = "
      f"{main*to_uC*strain:.4f} uC/cm^2")
print("D (eV), formula, Berry-phase response (e per unit strain):")
for x in (0.0, 0.05, 0.2, 0.5, 1.0, 2.0):
    b = (t, d, x, 0)
    print(f"  {x:.2f}  {formula_response(b, slopes):.5f}  "
          f"{abs(berry_response(b, slopes)):.5f}")
print(f"Largest response = {-best.fun:.5f} e at D = {best.x:.4f} eV")
print("D (eV), polarization weight within |d| < 0.1 eV (e):")
for x in (0.5, 0.05, 0.005):
    print(f"  {x:.3f}  {weight(t, x, 0.1):.5f}")
print(f"Hopping-length slope = {alpha:.1f} eV/nm")
print(f"Internal shift u = {u:.5f}; its strain slope = {up:.5f}")
print(f"Mean-hopping slope = {tp:.4f} eV per unit strain")
print(f"Mean-hopping correction = {hop_part:.5f} e per unit strain")
print(f"Internal-shift correction = {shift_part:.5f} e per unit strain")
print(f"Response with both corrections = {geometry:.5f} e per unit strain")
print(f"D=0, core charges 0 and 2: response = {unequal:.5f} e")
print(f"Hartree U = {U:.1f} eV; induced D slope at fixed t = {Dp:.5f} eV")
print(f"Hartree correction at fixed t = {hartree_part:.5f} e per unit strain")
print(f"Phonon energy = {phonon_eV:.2f} eV; unit mass = {mass_u:.0f} u")
print(f"Zero-point rms displacement = {rms_nm:.5f} nm")
print(f"Frozen-disorder/clean response = {samples.mean():.4f}")
print(f"  standard error of this ratio = "
      f"{samples.std(ddof=1)/np.sqrt(len(samples)):.4f}")
print(f"Finite-strain/linear response = {finite_slope/main:.5f}")
print(f"Thermal factor at {temperature:.0f} K = {thermal:.2e}")
print(f"Open-circuit field without the chain electrons' own screening, eps_r={eps_r:.1f} = {field*1e-8:.4f} MV/cm")
print(f"Tunnelling exponent in that field = {lz_exponent:.2f}")
print(f"Tunnelling test, evolution = {lz_numeric:.4f}; "
      f"formula = {lz_formula:.4f}")
print(f"Largest open-chain test error = {max(chain_errors):.1e} e")
print(f"Largest Berry-phase test error = {max(berry_errors):.1e} e")
print("no test failed")
```

Running it gives:

```
Mean hopping t = 2.50 eV
Dimerization d = 0.35 eV
On-site energy D = 0.50 eV
Dimerization slope g = 1.00 eV per unit strain
Cell length = 0.245 nm; area per chain = 0.16 nm^2
Full band gap = 1.7205 eV
Sine integral J_s = 1.04876 eV^-3
Cosine integral J_c = 0.06912 eV^-3
Response, closed formula = 0.41729 e per unit strain
Response, Berry phase = 0.41729 e per unit strain
Response, open chain = 0.41729 e per unit strain
Response, near-gap law = 0.43015 e per unit strain
Response, parallel chains = 41.79 uC/cm^2 per unit strain
Linear P change at 1.0% strain = 0.4179 uC/cm^2
D (eV), formula, Berry-phase response (e per unit strain):
  0.00  0.00000  0.00000
  0.05  0.06342  0.06342
  0.20  0.23532  0.23532
  0.50  0.41729  0.41729
  1.00  0.40201  0.40201
  2.00  0.24277  0.24277
Largest response = 0.43693 e at D = 0.6737 eV
D (eV), polarization weight within |d| < 0.1 eV (e):
  0.500  0.23828
  0.050  0.84352
  0.005  0.98404
Hopping-length slope = 41.0 eV/nm
Internal shift u = -0.03484; its strain slope = -0.06471
Mean-hopping slope = -5.0225 eV per unit strain
Mean-hopping correction = -0.01934 e per unit strain
Internal-shift correction = 0.00891 e per unit strain
Response with both corrections = 0.41649 e per unit strain
D=0, core charges 0 and 2: response = -0.06471 e
Hartree U = 4.0 eV; induced D slope at fixed t = 0.13637 eV
Hartree correction at fixed t = -0.04246 e per unit strain
Phonon energy = 0.18 eV; unit mass = 13 u
Zero-point rms displacement = 0.00299 nm
Frozen-disorder/clean response = 1.0321
  standard error of this ratio = 0.0070
Finite-strain/linear response = 0.98102
Thermal factor at 300 K = 3.54e-15
Open-circuit field without the chain electrons' own screening, eps_r=3.0 = 1.5731 MV/cm
Tunnelling exponent in that field = 24.37
Tunnelling test, evolution = 0.2230; formula = 0.2231
Largest open-chain test error = 3.2e-08 e
Largest Berry-phase test error = 3.4e-07 e
no test failed
```
